# How long heat takes to cross a hot silicon wafer: test program

```python
"""
Result under test: after a short heat pulse on one face of an insulated wafer
of thickness L and diffusivity D, the back face reaches half of its final rise
at 0.139 L^2/D, with mean delay L^2/(6D), and the wafer is uniform to 1 percent
at ln(200) L^2/(pi^2 D): tens of milliseconds for 775 um and 0.1 cm^2/s.

Symbols: tau = D t/L^2 (scaled time), C = heat capacity per volume,
k = C D = conductivity, Q = absorbed energy per area.
Lengths are in cm, times in s, energies in J and temperatures in K.
Material values are rough: this D suits silicon near 1400 K, while at the
1073 K preheat used below silicon has about 0.13 cm^2/s.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

L = 775e-4
D = 0.1
C = 2.2
K_REF = C * D
T_PRE = 1073.0
Q = 8.0
T_PULSE = 1e-3
RAMP = 250.0
K_EXPONENT = 1.2          # rough; too steep for silicon above 1073 K
EMISSIVITY = 0.7          # rough
ABSORPTION_DEPTH = 10e-4  # rough upper size for flash light
D_COLD = 0.8              # rough room-temperature diffusivity
T_MELT = 1680.0           # rough melting temperature
SIGMA = constants.Stefan_Boltzmann * 1e-4  # W/(cm^2 K^4)

scale = L**2 / D
final_rise = Q / (C * L)


# Derived formulas for an instantaneous pulse
def back_series(tau):
    n = np.arange(1, 81)
    return 1 + 2 * np.sum((-1.0)**n * np.exp(-(n * np.pi)**2 * tau))


def back_images(tau):
    odd = 2 * np.arange(0, 40) + 1
    return 2 / np.sqrt(np.pi * tau) * np.sum(np.exp(-odd**2 / (4 * tau)))


def crossing(function, level):
    return brentq(lambda tau: function(tau) - level, 0.015, 2.0, xtol=1e-13)


tau_first = crossing(back_images, 0.01)
tau_half = crossing(back_series, 0.50)
tau_90 = np.log(2 / 0.10) / np.pi**2
tau_99 = np.log(2 / 0.01) / np.pi**2
tau_half_one_mode = np.log(4) / np.pi**2

# Independent road: diagonalize the finite-volume heat operator, unit thickness
cells = 400
width = 1 / cells
diagonal = np.full(cells, 2.0)
diagonal[[0, -1]] = 1.0
rates, modes = eigh_tridiagonal(diagonal / width**2,
                                np.full(cells - 1, -1 / width**2))


def profile_numeric(tau):
    return cells * modes @ (np.exp(-rates * tau) * modes[0])


def back_numeric(tau):
    return profile_numeric(tau)[-1]


def mean_delay_numeric(source):
    """Integral of (1 - back value) for a source of mean value one."""
    amplitudes = modes[-1] * (modes.T @ source)
    return -np.sum(amplitudes[1:] / rates[1:])


for tau in (0.05, 0.14, 0.3, 0.6):
    assert abs(back_series(tau) - back_numeric(tau)) < 2e-4
    assert abs(back_images(tau) - back_numeric(tau)) < 2e-4
for level, tau in ((0.01, tau_first), (0.5, tau_half),
                   (0.9, tau_90), (0.99, tau_99)):
    # the one-mode times for 90 and 99 percent are tested here too
    assert abs(crossing(back_numeric, level) / tau - 1) < 1e-3
assert abs(tau_half_one_mode / crossing(back_numeric, 0.5) - 1) < 0.02
worst_deviation = np.max(np.abs(profile_numeric(tau_99) - 1))
assert abs(worst_deviation - 0.01) < 1e-4

surface_source = np.zeros(cells)
surface_source[0] = cells
delay_numeric = mean_delay_numeric(surface_source)
assert abs(delay_numeric - 1 / 6) < 5e-5
test_depth = 0.1
edges = np.linspace(0, 1, cells + 1)
deep_source = -np.diff(np.exp(-edges / test_depth))
deep_source /= deep_source.mean()
assert abs(mean_delay_numeric(deep_source) - (1 / 6 - test_depth**2)) < 2e-4


# Time integration with finite pulse, and optional k(T) and radiation
GRID = 155
DX = L / GRID


def conductivity(temp, exponent):
    return K_REF * (T_PRE / temp)**exponent


def heat(flux_in, duration, exponent=0.0, emissivity=0.0, after=0.0):
    """Return front-face temperature, state at pulse end, later solution."""
    def rate(_, temp, incoming):
        k = conductivity(temp, exponent)
        flux = np.empty(GRID + 1)
        flux[1:-1] = -0.5 * (k[1:] + k[:-1]) * np.diff(temp) / DX
        loss = emissivity * SIGMA * (temp[[0, -1]]**4 - T_PRE**4)
        flux[0] = incoming - loss[0]
        flux[-1] = loss[1]
        return -np.diff(flux) / (C * DX)

    options = dict(method="LSODA", lband=1, uband=1, rtol=1e-8, atol=1e-7)
    first = solve_ivp(rate, (0, duration), np.full(GRID, T_PRE),
                      args=(flux_in,), **options)
    assert first.success
    state = first.y[:, -1]
    front = state[0] + flux_in * DX / (2 * conductivity(state[0], exponent))
    later = None
    if after > 0:
        second = solve_ivp(rate, (duration, after), state, args=(0.0,),
                           dense_output=True, **options)
        assert second.success
        later = second.sol
    return front, state, later


def flash_times(solution):
    """Half-rise of back face; front-back difference down to 2 percent."""
    half = brentq(lambda t: solution(t)[-1] - T_PRE - final_rise / 2,
                  2e-3, 0.04)
    even = brentq(lambda t: solution(t)[0] - solution(t)[-1]
                  - 0.02 * final_rise, 5e-3, 0.079)
    return half, even


flux = Q / T_PULSE
peak_linear, _, sol_linear = heat(flux, T_PULSE, after=0.08)
peak_kt, _, sol_kt = heat(flux, T_PULSE, K_EXPONENT, after=0.08)
peak_full, _, sol_full = heat(flux, T_PULSE, K_EXPONENT, EMISSIVITY, 0.08)
half_linear, even_linear = flash_times(sol_linear)
half_kt, even_kt = flash_times(sol_kt)
half_full, even_full = flash_times(sol_full)

assert abs(half_linear - (tau_half * scale + T_PULSE / 2)) < 2e-5
assert abs(even_linear - (tau_99 * scale + T_PULSE / 2)) < 2e-5
peak_rise_formula = 2 * Q / (C * np.sqrt(np.pi * D * T_PULSE))
assert abs((peak_linear - T_PRE) / peak_rise_formula - 1) < 2e-3
assert half_kt > half_linear and peak_kt > peak_linear
assert peak_full < T_MELT
assert 0.01 < even_full < 0.1

# Radiation: linear estimate against the nonlinear integration
h_rad = 4 * EMISSIVITY * SIGMA * T_PRE**3
cooling_time = C * L / (2 * h_rad)
t_99 = tau_99 * scale
lost = 1 - (np.mean(sol_full(t_99)) - T_PRE) / final_rise
assert 0.5 < lost / (t_99 / cooling_time) < 2

# One-sided ramp without radiation: transient and steady front-back difference
# (at 1073 K, heat radiated by the back face would add about 1.9 K)
ramp_flux = C * L * RAMP
odd = np.arange(1, 80, 2)
tau_test = 0.1
transient_formula = RAMP * scale * (0.5 - 4 / np.pi**2 * np.sum(
    np.exp(-(odd * np.pi)**2 * tau_test) / odd**2))
front, state, _ = heat(ramp_flux, tau_test * scale)
assert abs((front - state[-1]) / transient_formula - 1) < 2e-3
front, state, _ = heat(ramp_flux, 1.5 * scale)
ramp_difference = RAMP * scale / 2
assert abs((front - state[-1]) / ramp_difference - 1) < 1e-3

delay_cut = ABSORPTION_DEPTH**2 / D
lateral = np.sqrt(2 * D * t_99)


def show(label, value, unit, digits=2):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Wafer thickness", L * 1e4, "um", 0)
show("Diffusivity", D, "cm^2/s", 1)
show("Heat capacity per volume (rough)", C, "J/(cm^3 K)", 1)
show("Conductivity k = C D", K_REF, "W/(cm K)")
show("Diffusion scale L^2/D", scale * 1e3, "ms")
show("Slowest-mode time L^2/(pi^2 D)", scale / np.pi**2 * 1e3, "ms")
show("Scaled half-rise time, full series", tau_half, "", 4)
show("Scaled half-rise time, one mode", tau_half_one_mode, "", 4)
show("Scaled mean delay, numerical", delay_numeric, "", 4)
show("Scaled time to 99 percent", tau_99, "", 4)
show("Back face at 1 percent", tau_first * scale * 1e3, "ms")
show("Back face at 50 percent", tau_half * scale * 1e3, "ms")
show("Mean delay L^2/(6D)", scale / 6 * 1e3, "ms")
show("Back face at 90 percent", tau_90 * scale * 1e3, "ms")
show("Back face at 99 percent", t_99 * 1e3, "ms")
show("Largest deviation in wafer then", worst_deviation * 100, "percent")
show("Preheat temperature", T_PRE, "K", 0)
show("Absorbed flash energy", Q, "J/cm^2", 1)
show("Flash duration", T_PULSE * 1e3, "ms", 1)
show("Final uniform rise", final_rise, "K", 1)
show("Peak surface rise, formula", peak_rise_formula, "K", 1)
show("Peak surface temperature, constant k", peak_linear, "K", 0)
show("Peak surface temperature, k(T)", peak_kt, "K", 0)
show("Peak surface temperature, k(T) + radiation", peak_full, "K", 0)
show("Melting temperature used as limit (rough)", T_MELT, "K", 0)
show("Half-rise from flash start, constant k", half_linear * 1e3, "ms")
show("Half-rise from flash start, k(T)", half_kt * 1e3, "ms")
show("Half-rise, k(T) + radiation", half_full * 1e3, "ms")
show("Front-back gap at 2 percent, constant k", even_linear * 1e3, "ms")
show("Front-back gap at 2 percent, k(T)", even_kt * 1e3, "ms")
show("Same gap, k(T) + radiation", even_full * 1e3, "ms")
show("Conductivity exponent (rough)", K_EXPONENT, "", 1)
show("Emissivity (rough)", EMISSIVITY, "", 1)
show("Radiative coefficient per face", h_rad, "W/(cm^2 K)", 4)
show("Biot number h L/k", h_rad * L / K_REF, "", 4)
show("Radiative cooling time", cooling_time, "s")
show("Pulse heat radiated by the 99 percent time", lost * 100, "percent")
show("Absorption depth (rough)", ABSORPTION_DEPTH * 1e4, "um", 0)
show("Mean delay cut by absorption depth", delay_cut * 1e6, "us", 1)
show("Lateral spread sqrt(2 D t) at 99 percent", lateral * 10, "mm")
show("One-sided ramp rate", RAMP, "K/s", 0)
show("Absorbed flux for the ramp", ramp_flux, "W/cm^2", 1)
show("Ramp front-back difference, formula", ramp_difference, "K")
show("Ramp front-back difference, numerical", front - state[-1], "K")
show("Cold-wafer diffusivity (rough)", D_COLD, "cm^2/s", 1)
show("Cold-wafer scale L^2/D", L**2 / D_COLD * 1e3, "ms")
show("Cold-wafer half-rise", tau_half * L**2 / D_COLD * 1e3, "ms")
show("Cold-wafer 99 percent time", tau_99 * L**2 / D_COLD * 1e3, "ms")
print("no test failed")
```

It prints:

```
Wafer thickness: 775 um
Diffusivity: 0.1 cm^2/s
Heat capacity per volume (rough): 2.2 J/(cm^3 K)
Conductivity k = C D: 0.22 W/(cm K)
Diffusion scale L^2/D: 60.06 ms
Slowest-mode time L^2/(pi^2 D): 6.09 ms
Scaled half-rise time, full series: 0.1388
Scaled half-rise time, one mode: 0.1405
Scaled mean delay, numerical: 0.1667
Scaled time to 99 percent: 0.5368
Back face at 1 percent: 2.37 ms
Back face at 50 percent: 8.34 ms
Mean delay L^2/(6D): 10.01 ms
Back face at 90 percent: 18.23 ms
Back face at 99 percent: 32.24 ms
Largest deviation in wafer then: 1.00 percent
Preheat temperature: 1073 K
Absorbed flash energy: 8.0 J/cm^2
Flash duration: 1.0 ms
Final uniform rise: 46.9 K
Peak surface rise, formula: 410.3 K
Peak surface temperature, constant k: 1483 K
Peak surface temperature, k(T): 1543 K
Peak surface temperature, k(T) + radiation: 1543 K
Melting temperature used as limit (rough): 1680 K
Half-rise from flash start, constant k: 8.84 ms
Half-rise from flash start, k(T): 9.30 ms
Half-rise, k(T) + radiation: 9.33 ms
Front-back gap at 2 percent, constant k: 32.75 ms
Front-back gap at 2 percent, k(T): 34.55 ms
Same gap, k(T) + radiation: 34.41 ms
Conductivity exponent (rough): 1.2
Emissivity (rough): 0.7
Radiative coefficient per face: 0.0196 W/(cm^2 K)
Biot number h L/k: 0.0069
Radiative cooling time: 4.35 s
Pulse heat radiated by the 99 percent time: 0.99 percent
Absorption depth (rough): 10 um
Mean delay cut by absorption depth: 10.0 us
Lateral spread sqrt(2 D t) at 99 percent: 0.80 mm
One-sided ramp rate: 250 K/s
Absorbed flux for the ramp: 42.6 W/cm^2
Ramp front-back difference, formula: 7.51 K
Ramp front-back difference, numerical: 7.51 K
Cold-wafer diffusivity (rough): 0.8 cm^2/s
Cold-wafer scale L^2/D: 7.51 ms
Cold-wafer half-rise: 1.04 ms
Cold-wafer 99 percent time: 4.03 ms
no test failed
```
